# Why Fourier interpolation rounds Kohn kinks and adds ripples: verification in Python

```python
"""Fourier interpolation of a phonon branch with a slope discontinuity.

Result under test: if D(theta) = nu^2 has slope jumps J at +-theta_k, then
  force constants   C(R) ~ -J cos(theta_k R) / (pi R^2),
  error at the kink ~ (J/N) |sin(N theta_k / 2)| for an N-point grid,
  error far away    ~ ripples of order J/N^2.
theta = q a (radian), R in lattice constants, D in THz^2, nu in THz.
N is even; the terms R = +N/2 and R = -N/2 share one coefficient equally.
"""
import numpy as np
from scipy.constants import h, e
from scipy.integrate import quad
from scipy.special import j0

JUMP = 40.0                 # slope jump, THz^2 per radian
KINK = 0.75 * np.pi         # kink position, radian
OFFSET, COSINE = 60.0, -10.0  # smooth part, THz^2


def branch(theta, kink=KINK, width=0.0):
    """Squared frequency; width > 0 rounds the kinks."""
    left = np.sqrt(np.sin((theta - kink) / 2)**2 + width**2 / 4)
    right = np.sqrt(np.sin((theta + kink) / 2)**2 + width**2 / 4)
    return OFFSET + COSINE * np.cos(theta) + JUMP * (left + right)


def grid_constants(n, **options):
    """Force constants obtained from n sampled wavevectors."""
    grid = 2 * np.pi * np.arange(n) / n
    cells = np.arange(-(n // 2), n // 2 + 1)
    return cells, np.cos(np.outer(cells, grid)) @ branch(grid, **options) / n


def interpolate(n, theta, **options):
    cells, constants = grid_constants(n, **options)
    weights = np.ones(n + 1)
    weights[[0, -1]] = 0.5
    return np.cos(np.outer(np.atleast_1d(theta), cells)) @ (weights * constants)


def error(n, theta, **options):
    return interpolate(n, theta, **options) - branch(np.atleast_1d(theta), **options)


# Quadrature on the two smooth pieces of the half zone
nodes, node_weights = np.polynomial.legendre.leggauss(1000)
points, measure = [], []
for low, high in ((0.0, KINK), (KINK, np.pi)):
    points.append((high - low) / 2 * nodes + (high + low) / 2)
    measure.append((high - low) / 2 * node_weights / np.pi)
points, measure = np.concatenate(points), np.concatenate(measure)


def true_constant(cell):
    return float(np.sum(measure * branch(points) * np.cos(cell * points)))


nu_kink = float(np.sqrt(branch(KINK)))
print(f"Slope jump J = {JUMP:.1f} THz^2/rad, kink at {KINK:.4f} rad")
print(f"Frequency at zone centre, kink, zone edge = {np.sqrt(branch(0.0)):.3f},"
      f" {nu_kink:.3f}, {np.sqrt(branch(np.pi)):.3f} THz")

# Tail of the force constants
for cell in range(10, 101):
    tail = -JUMP * np.cos(KINK * cell) / np.pi
    assert abs(cell**2 * true_constant(cell) - tail) < 0.01 * JUMP / np.pi
for cell in (8, 16, 32, 64):
    value = true_constant(cell)
    print(f"R = {cell:2d}: C = {value:.6f} THz^2, R^2 C = {cell**2 * value:.4f} THz^2")
print(f"Predicted limit -J/pi = {-JUMP / np.pi:.4f} THz^2")

# Folding of distant force constants into the sampled ones
cells, sampled = grid_constants(12)
folded = sum(true_constant(3 + 12 * m) for m in range(-40, 41))
sampled_3 = float(sampled[cells == 3][0])
assert abs(sampled_3 - folded) < 1e-3
assert abs(sampled_3 - true_constant(3)) > 1e-2
print(f"N = 12, R = 3: true C = {true_constant(3):.4f}, sampled C = {sampled_3:.4f},"
      f" folded sum = {folded:.4f} THz^2")

# Plain truncation of the true series, without folding
n = 132
partial = true_constant(0) + 2 * sum(
    (0.5 if r == n // 2 else 1.0) * true_constant(r) * np.cos(r * KINK)
    for r in range(1, n // 2 + 1))
truncation = n * (partial - branch(KINK)) / JUMP
assert abs(truncation / (2 / np.pi) - 1) < 0.02
print(f"Truncation only, N = 132: N*error/J = {truncation:.4f}, 2/pi = {2/np.pi:.4f}")

# Error at the kink, for two positions of the kink between grid points
for n in (130, 132, 258, 260):
    predicted = JUMP / n * abs(np.sin(n * KINK / 2))
    assert abs(error(n, KINK)[0] / predicted - 1) < 0.02
print("Kink midway between grid points:")
for n in (12, 20, 36, 68, 132):
    d_error = error(n, KINK)[0]
    nu_error = np.sqrt(interpolate(n, KINK)[0]) - nu_kink
    print(f"N = {n:3d}: error at kink = {d_error:.4f} THz^2, J/N = {JUMP/n:.4f} THz^2,"
          f" frequency error = {nu_error:.4f} THz")

# Kink on a grid point: zero there, still order 1/N half a cell away
n = 256
assert abs(error(n, KINK)[0]) < 1e-9
half_cell = n * error(n, KINK - np.pi / n)[0] / JUMP
assert abs(half_cell / (1 - np.pi / 2) - 1) < 0.03
print(f"Kink sampled, N = 256, half a cell away: N*error/J = {half_cell:.4f},"
      f" predicted {1 - np.pi/2:.4f}")
centres = KINK - (np.arange(5) + 0.5) * 2 * np.pi / 32
ripple = error(32, centres)
assert np.all(ripple[1:] * ripple[:-1] < 0)
print("Kink sampled, N = 32, errors at centres of 5 cells below the kink (THz^2):")
print("  " + ", ".join(f"{value:.4f}" for value in ripple))

# Maximum error over the zone as the grid phase is varied
n = 200
theta = np.linspace(0, np.pi, 20 * n + 1)
spread = []
for phase in np.linspace(0, 0.5, 11):
    kink = 2 * np.pi * (75 + phase) / n
    all_theta = np.append(theta, kink)
    spread.append(n * np.max(np.abs(error(n, all_theta, kink=kink))) / JUMP)
assert min(spread) > 0.3 and max(spread) < 1.05
print(f"N = 200, N*(maximum error)/J over grid phases: {min(spread):.3f}"
      f" to {max(spread):.3f}")

# Ripples away from the kink
far = np.linspace(0.1, 1.6, 1500)
amplitude = {}
for n in (128, 250, 256, 260):
    actual = error(n, far)
    amplitude[n] = np.max(np.abs(actual))
    triangle = 2 / np.pi * np.arcsin(np.cos(n * KINK / 2))
    cotangents = 1 / np.tan((far - KINK) / 2) + 1 / np.tan((far + KINK) / 2)
    formula = -np.pi * JUMP / (2 * n**2) * triangle * np.sin(n * far / 2) * cotangents
    if n != 260:
        assert np.max(np.abs(actual - formula)) < 0.05 * amplitude[n]
assert abs(amplitude[128] / amplitude[256] - 4) < 0.2
assert amplitude[260] < 0.1 * amplitude[256]
print("Largest ripple for 0.1 < theta < 1.6 rad:")
for n, place in ((128, "sampled"), (256, "sampled"), (260, "midway")):
    print(f"N = {n}, kink {place}: {amplitude[n]:.3e} THz^2")

# Zone averages
mean_d = float(np.sum(measure * branch(points)))
for n, coefficient in ((256, -np.pi / 3), (260, np.pi / 6)):
    grid_mean = np.mean(branch(2 * np.pi * np.arange(n) / n))
    scaled = n**2 * (grid_mean - mean_d) / JUMP
    assert abs(scaled / coefficient - 1) < 0.01
    print(f"N = {n}: N^2*(error of mean D)/J = {scaled:.4f}, predicted {coefficient:.4f}")
mean_nu = float(np.sum(measure * np.sqrt(branch(points))))
to_mev = 0.5 * h * 1e12 / e * 1e3
print(f"Zero-point energy of the branch = {to_mev * mean_nu:.4f} meV per cell")
for n in (12, 36, 260):
    fine = 2 * np.pi * np.arange(16 * n) / (16 * n)
    nu_error = np.mean(np.sqrt(interpolate(n, fine))) - mean_nu
    predicted = np.pi * JUMP / (12 * nu_kink * n**2)
    print(f"N = {n:3d}: zero-point energy error = {to_mev*nu_error:.3e} meV,"
          f" predicted {to_mev*predicted:.3e} meV")
assert abs(nu_error / predicted - 1) < 0.05

# Rounded kink: exponential convergence
width = 0.2
kappa = 2 * np.arcsinh(width / 2)
rounded = {n: abs(error(n, KINK, width=width)[0]) for n in (12, 100, 164)}
rate = 2 * np.log(rounded[100] * 100**1.5 / (rounded[164] * 164**1.5)) / 64
assert abs(rate / kappa - 1) < 0.05
print(f"Rounded kink, width = {width:.1f} rad: errors at N = 12, 100, 164 = "
      + ", ".join(f"{value:.2e}" for value in rounded.values()) + " THz^2")
print(f"Decay constant from errors = {rate:.4f}, from singularity = {kappa:.4f} rad")

# One-dimensional free-electron response near q = 2 k_F, with k_F = 1
response = []
for distance in (1e-3, 1e-4):
    q = 2 + distance
    response.append(quad(lambda k: 2 / (q * (q + 2 * k)), -1, 1, limit=300)[0])
growth = response[1] - response[0]
assert abs(growth / (np.log(10) / 2) - 1) < 0.01
print(f"1D metal: bare response growth per tenfold approach to 2kF = {growth:.4f},"
      f" ln(10)/2 = {np.log(10)/2:.4f} (k_F = 1)")
for cell in (10, 20):
    coefficient = quad(lambda x: np.log(2 * np.sin(x / 2)) * np.cos(cell * x) / np.pi,
                       0, np.pi, limit=300)[0]
    assert abs(-2 * cell * coefficient - 1) < 1e-5

# Two-dimensional cone |q|: R^-3 tail, and R^-2 after summing over rows
q = np.linspace(0, 1000, 200001)
regulated = []
for damping in (0.1, 0.05):
    values = q**2 * np.exp(-damping * q) * j0(q) / (2 * np.pi)
    regulated.append((q[1] - q[0]) * (np.sum(values) - 0.5 * (values[0] + values[-1])))
cone = (4 * regulated[1] - regulated[0]) / 3
assert abs(cone * (-2 * np.pi) - 1) < 1e-3
row_sum = quad(lambda y: (4 + y**2)**-1.5, -np.inf, np.inf)[0]
assert abs(row_sum - 2 / 2**2) < 1e-8
print(f"2D cone |q|: transform at R = 1 is {cone:.5f}, -1/(2 pi) = {-1/(2*np.pi):.5f}")

print("OK")
```

It prints:

```
Slope jump J = 40.0 THz^2/rad, kink at 2.3562 rad
Frequency at zone centre, kink, zone edge = 11.132, 9.765, 10.031 THz
R =  8: C = -0.199724 THz^2, R^2 C = -12.7823 THz^2
R = 16: C = -0.049785 THz^2, R^2 C = -12.7448 THz^2
R = 32: C = -0.012437 THz^2, R^2 C = -12.7355 THz^2
R = 64: C = -0.003109 THz^2, R^2 C = -12.7332 THz^2
Predicted limit -J/pi = -12.7324 THz^2
N = 12, R = 3: true C = -1.0289, sampled C = -0.9009, folded sum = -0.9009 THz^2
Truncation only, N = 132: N*error/J = 0.6365, 2/pi = 0.6366
Kink midway between grid points:
N =  12: error at kink = 3.2567 THz^2, J/N = 3.3333 THz^2, frequency error = 0.1654 THz
N =  20: error at kink = 1.9823 THz^2, J/N = 2.0000 THz^2, frequency error = 0.1010 THz
N =  36: error at kink = 1.1080 THz^2, J/N = 1.1111 THz^2, frequency error = 0.0566 THz
N =  68: error at kink = 0.5878 THz^2, J/N = 0.5882 THz^2, frequency error = 0.0300 THz
N = 132: error at kink = 0.3030 THz^2, J/N = 0.3030 THz^2, frequency error = 0.0155 THz
Kink sampled, N = 256, half a cell away: N*error/J = -0.5768, predicted -0.5708
Kink sampled, N = 32, errors at centres of 5 cells below the kink (THz^2):
  -0.7679, 0.4019, -0.2658, 0.1941, -0.1485
N = 200, N*(maximum error)/J over grid phases: 0.469 to 1.000
Largest ripple for 0.1 < theta < 1.6 rad:
N = 128, kink sampled: 1.121e-02 THz^2
N = 256, kink sampled: 2.758e-03 THz^2
N = 260, kink midway: 3.284e-05 THz^2
N = 256: N^2*(error of mean D)/J = -1.0472, predicted -1.0472
N = 260: N^2*(error of mean D)/J = 0.5236, predicted 0.5236
Zero-point energy of the branch = 21.7563 meV per cell
N =  12: zero-point energy error = 1.540e-02 meV, predicted 1.540e-02 meV
N =  36: zero-point energy error = 1.711e-03 meV, predicted 1.711e-03 meV
N = 260: zero-point energy error = 3.280e-05 meV, predicted 3.280e-05 meV
Rounded kink, width = 0.2 rad: errors at N = 12, 100, 164 = 8.42e-01, 8.32e-06, 6.90e-09 THz^2
Decay constant from errors = 0.1985, from singularity = 0.1997 rad
1D metal: bare response growth per tenfold approach to 2kF = 1.1530, ln(10)/2 = 1.1513 (k_F = 1)
2D cone |q|: transform at R = 1 is -0.15912, -1/(2 pi) = -0.15915
OK
```
